# Conductivity from Two Temperature Sensors beside a Line Heater: a numerical check

```python
# RESULT UNDER TEST
# A narrow line heater on an isotropic half-space releases the oscillating
# power per length p at thermal angular frequency Omega. Two parallel sensors
# at distances r1 < r2 have complex temperature amplitudes T1, T2. When r2 is
# much smaller than delta = sqrt(D/Omega),
#     T1 - T2 -> p/(pi k) * ln(r2/r1),
# independent of frequency, which determines the conductivity k.
# Symbols: C heat capacity per volume, D = k/C, q = sqrt(i Omega/D),
# b and a half-widths of heater and sensor, G = pi k T/p (dimensionless).
# All quantities are in SI units unless a printed label says otherwise.
import numpy as np
from scipy.constants import sigma as stefan_boltzmann
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import kv

k, C = 1.4, 1.6e6
D = k / C
r1, r2 = 10e-6, 30e-6
b, a = 2e-6, 1e-6
length, thickness = 2e-3, 0.5e-3
p, f0 = 0.5, 4.0
scale = p / (np.pi * k)
log_ratio = np.log(r2 / r1)


def diffusion_length(f):
    return np.sqrt(D / (2 * np.pi * f))


def wave_number(f):
    return np.sqrt(1j) / diffusion_length(f)


def line(r, f):
    return kv(0, wave_number(f) * r)


def big_log(r, f):
    return np.log(2 * diffusion_length(f) / r) - np.euler_gamma


delta = diffusion_length(f0)
q = wave_number(f0)
G1, G2 = line(r1, f0), line(r2, f0)
dG = G1 - G2

# Direct solution of the radial heat equation on a logarithmic grid.
n_between, n_inside, n_outside = 300, 3000, 1700
du = log_ratio / n_between
n = n_inside + n_between + n_outside
r_grid = r1 * np.exp(du * (np.arange(n) - n_inside))
bands = np.zeros((3, n), dtype=complex)
bands[0, 1:] = 1.0
bands[1] = -(2 + (du * q * r_grid) ** 2)
bands[2, :-1] = 1.0
bands[1, 0], bands[0, 1] = 1.0, -1.0
rhs = np.zeros(n, dtype=complex)
rhs[0] = scale * du
T_grid = solve_banded((1, 1), bands, rhs)
T1_pde, T2_pde = T_grid[n_inside], T_grid[n_inside + n_between]
assert abs(T1_pde / (scale * G1) - 1) < 2e-5
assert abs(T2_pde / (scale * G2) - 1) < 2e-5


# Fourier solution from the surface-flux condition; it can also include
# an air half-space above the surface and a surface loss coefficient h.
def fourier(r, f, k_air=0.0, D_air=1.0, h=0.0):
    z2 = 2j * np.pi * f * r**2 / D
    za2 = 2j * np.pi * f * r**2 / D_air

    def kernel(s):
        return 1 / (np.sqrt(s * s + z2)
                    + k_air / k * np.sqrt(s * s + za2) + h * r / k)

    opts = dict(weight='cos', wvar=1.0, epsabs=1e-9, limit=200, limlst=200)
    re = quad(lambda s: kernel(s).real, 0, np.inf, **opts)[0]
    im = quad(lambda s: kernel(s).imag, 0, np.inf, **opts)[0]
    return re + 1j * im


F1, F2 = fourier(r1, f0), fourier(r2, f0)
assert abs(F1 - G1) < 1e-6 and abs(F2 - G2) < 1e-6

# Leading heat-storage correction to the plateau.
shortfall = np.pi / 16 * (r2**2 - r1**2) / delta**2
L1, L2 = big_log(r1, f0), big_log(r2, f0)
quadrature = (r1**2 * (L1 + 1) - r2**2 * (L2 + 1)) / (4 * delta**2)
assert abs((log_ratio - dG.real) / shortfall - 1) < 0.02
assert abs(dG.imag / quadrature - 1) < 0.005

# For an infinitely long line on a half-space, the difference of magnitudes
# approaches the plateau only logarithmically.
for f in (1e-12, 1e-6, 0.04):
    la, lb = big_log(r1, f), big_log(r2, f)
    Aa, Ab = np.hypot(la, np.pi / 4), np.hypot(lb, np.pi / 4)
    magnitude_diff = abs(line(r1, f)) - abs(line(r2, f))
    assert abs(magnitude_diff - log_ratio * (la + lb) / (Aa + Ab)) < 5e-4
    deficit = 1 - magnitude_diff / log_ratio
    assert abs(deficit / (np.pi**2 / (32 * la * lb)) - 1) < 0.08
    assert abs((line(r1, f) - line(r2, f)).real / log_ratio - 1) < 1e-4

# Finite widths: uniform strips, and strips made isothermal by the metal.
x_leg, w_leg = np.polynomial.legendre.leggauss(16)
w_leg = w_leg / 2
x_che = np.cos(np.pi * (np.arange(16) + 0.5) / 16)
w_che = np.full(16, 1 / 16)


def strips(r, x, w):
    distance = r + a * x[:, None] - b * x[None, :]
    return np.sum(w[:, None] * w[None, :] * kv(0, q * distance))


S1, S2 = strips(r1, x_leg, w_leg), strips(r2, x_leg, w_leg)
dS = S1 - S2
width_term = (a**2 + b**2) / 6 * (1 / r1**2 - 1 / r2**2)
assert abs((dS - dG).real / width_term - 1) < 0.04
dS_iso = strips(r1, x_che, w_che) - strips(r2, x_che, w_che)


# Finite heater length: sum of point sources, seen from mid-length.
def finite_line(r, f):
    z = wave_number(f) * r

    def source(x):
        s = np.sqrt(1 + x * x)
        return np.exp(-z * s) / s

    end = length / (2 * r)
    re = quad(lambda x: source(x).real, 0, end, limit=300, epsabs=1e-10)[0]
    im = quad(lambda x: source(x).imag, 0, end, limit=300, epsabs=1e-10)[0]
    return re + 1j * im


f_slow = 1e-3
E1, E2 = finite_line(r1, f_slow), finite_line(r2, f_slow)
assert abs((E1 - E2).real - log_ratio) < 1e-3
assert abs(abs(E1) - abs(E2) - log_ratio) < 1e-3
static1 = np.arcsinh(length / (2 * r1))
static2 = np.arcsinh(length / (2 * r2))
Z1, Z2 = finite_line(r1, 1e-9), finite_line(r2, 1e-9)
assert abs(Z1.real - static1) < 1e-3 and abs(Z2.real - static2) < 1e-3
length_term = (r2**2 - r1**2) / length**2
assert abs((log_ratio - (Z1 - Z2).real) / length_term - 1) < 0.02

# Inversion of the synthetic signal, which includes the finite widths.
dT_inphase = scale * dS.real
dT_magnitude = scale * (abs(S1) - abs(S2))
k_plain = p * log_ratio / (np.pi * dT_inphase)
k_magnitude = p * log_ratio / (np.pi * dT_magnitude)
storage_est = np.pi / 16 * 2 * np.pi * f0 * C * (r2**2 - r1**2) / k_plain
k_corrected = p * (log_ratio + width_term - storage_est) / (np.pi * dT_inphase)
assert abs(k_plain / k - 1) < 0.01
assert abs(k_corrected / k - 1) < 1e-3
assert k_magnitude / k - 1 > 0.03

# Neglected effects, as relative shifts of the inferred conductivity.
k_air, D_air, T_room = 0.026, 2.2e-5, 300.0
base = (F1 - F2).real
d_air = (fourier(r1, f0, k_air, D_air) - fourier(r2, f0, k_air, D_air)).real
bias_air = base / d_air - 1
assert abs(bias_air - k_air / k) < 5e-4
h_rad = 4 * stefan_boltzmann * T_room**3
d_rad = (fourier(r1, f0, h=h_rad) - fourier(r2, f0, h=h_rad)).real
bias_rad = base / d_rad - 1
bias_length = dG.real / (finite_line(r1, f0) - finite_line(r2, f0)).real - 1


def sink_images(r):
    m = np.arange(1, 21)
    distance = np.sqrt(r**2 + (2 * m * thickness) ** 2)
    return 2 * np.sum((-1.0) ** m * kv(0, q * distance))


d_wafer = (dG + sink_images(r1) - sink_images(r2)).real
bias_wafer = dG.real / d_wafer - 1
bias_metal = dS.real / dS_iso.real - 1
beta = 1e-3
bias_beta = beta * scale * (G1.real * static1 - G2.real * static2) / dG.real
position_error = 0.1e-6
bias_position = np.log(r2 / (r1 - position_error)) / log_ratio - 1
film_thickness, resistivity = 0.2e-6, 3e-8
area = 2 * b * film_thickness
R_per_length = resistivity / area
I0 = np.sqrt(2 * p / R_per_length)

print(f"input conductivity k = {k:.2f} W/(m K)")
print(f"input heat capacity C = {C/1e6:.2f} MJ/(m^3 K)")
print(f"diffusivity D = {D*1e6:.3f} mm^2/s")
print(f"sensor distances r1, r2 = {r1*1e6:.0f}, {r2*1e6:.0f} um")
print(f"heater, sensor full widths = {2*b*1e6:.0f}, {2*a*1e6:.0f} um")
print(f"heater length = {length*1e3:.1f} mm")
print(f"wafer thickness = {thickness*1e3:.1f} mm")
print(f"power amplitude per length p = {p:.2f} W/m")
print(f"thermal, current frequency = {f0:.1f}, {f0/2:.1f} Hz")
print(f"diffusion length delta = {delta*1e6:.1f} um")
print(f"r2/delta = {r2/delta:.4f} (no unit)")
print(f"ln(r2/r1) = {log_ratio:.5f} (no unit)")
print(f"p/(pi k) = {scale*1e3:.2f} mK")
print(f"Lambda1, Lambda2 = {L1:.4f}, {L2:.4f} (no unit)")
print(f"T1 line: in-phase {scale*G1.real*1e3:.2f},"
      f" quadrature {scale*G1.imag*1e3:.2f} mK")
print(f"T2 line: in-phase {scale*G2.real*1e3:.2f},"
      f" quadrature {scale*G2.imag*1e3:.2f} mK")
print(f"ideal plateau difference = {scale*log_ratio*1e3:.2f} mK")
print(f"storage shortfall of log = {shortfall:.5f} (no unit)")
print(f"width addition to log = {width_term:.5f} (no unit)")
print(f"static length reduction of log, mid-length = {length_term:.5f} (no unit)")
print("line source: f (Hz), T1 in-phase, in-phase diff, magnitude diff (mK)")
for f in (0.04, 0.4, 4.0, 40.0, 400.0):
    g1, g2 = line(r1, f), line(r2, f)
    print(f"  {f:6.2f}  {scale*g1.real*1e3:7.2f}"
          f"  {scale*(g1-g2).real*1e3:7.2f}"
          f"  {scale*(abs(g1)-abs(g2))*1e3:7.2f}")
print(f"finite heater at {f_slow*1e3:.0f} mHz, thick solid, mid-length: in-phase diff"
      f" {scale*(E1-E2).real*1e3:.2f} mK")
print(f"  same case, magnitude diff {scale*(abs(E1)-abs(E2))*1e3:.2f} mK")
print(f"strip signal: in-phase diff = {dT_inphase*1e3:.2f} mK")
print(f"strip signal: magnitude diff = {dT_magnitude*1e3:.2f} mK")
print(f"k from in-phase diff = {k_plain:.4f} W/(m K)")
print(f"k from magnitude diff = {k_magnitude:.4f} W/(m K)")
print(f"k in-phase, corrected = {k_corrected:.4f} W/(m K)")
print("neglected effects, shift of inferred k:")
print(f"  air above (k_air = {k_air:.3f} W/(m K)): {100*bias_air:.2f} %")
print(f"  surface radiation (h = {h_rad:.1f} W/(m^2 K)):"
      f" {100*bias_rad:.3f} %")
print(f"  finite heater length, read at mid-length: {100*bias_length:.4f} %")
print(f"  wafer on isothermal sink: {100*bias_wafer:.4f} %")
print(f"  isothermal metal strips, one sensor at a time: {100*bias_metal:.2f} %")
print(f"  k rising by {100*beta:.1f} % per K: {100*bias_beta:.3f} %")
print(f"  r1 smaller by {position_error*1e6:.1f} um than assumed,"
      f" size: {100*bias_position:.2f} %")
print(f"heater film thickness = {film_thickness*1e6:.1f} um")
print(f"heater film resistivity = {resistivity*1e8:.1f} uOhm cm")
print(f"heater resistance = {R_per_length*length:.1f} Ohm")
print(f"heater current amplitude I0 = {I0*1e3:.2f} mA")
print(f"peak current density = {I0/area/1e10:.2f} MA/cm^2")
print("success")
```

Printed output:

```
input conductivity k = 1.40 W/(m K)
input heat capacity C = 1.60 MJ/(m^3 K)
diffusivity D = 0.875 mm^2/s
sensor distances r1, r2 = 10, 30 um
heater, sensor full widths = 4, 2 um
heater length = 2.0 mm
wafer thickness = 0.5 mm
power amplitude per length p = 0.50 W/m
thermal, current frequency = 4.0, 2.0 Hz
diffusion length delta = 186.6 um
r2/delta = 0.1608 (no unit)
ln(r2/r1) = 1.09861 (no unit)
p/(pi k) = 113.68 mK
Lambda1, Lambda2 = 3.0423, 1.9436 (no unit)
T1 line: in-phase 345.91, quadrature -88.96 mK
T2 line: in-phase 221.53, quadrature -87.12 mK
ideal plateau difference = 124.89 mK
storage shortfall of log = 0.00451 (no unit)
width addition to log = 0.00741 (no unit)
static length reduction of log, mid-length = 0.00020 (no unit)
line source: f (Hz), T1 in-phase, in-phase diff, magnitude diff (mK)
    0.04   607.61   124.89   123.23
    0.40   476.74   124.84   122.05
    4.00   345.91   124.38   119.12
   40.00   215.60   120.03   110.34
  400.00    90.17    87.43    83.01
finite heater at 1 mHz, thick solid, mid-length: in-phase diff 124.87 mK
  same case, magnitude diff 124.86 mK
strip signal: in-phase diff = 125.24 mK
strip signal: magnitude diff = 119.96 mK
k from in-phase diff = 1.3961 W/(m K)
k from magnitude diff = 1.4576 W/(m K)
k in-phase, corrected = 1.3997 W/(m K)
neglected effects, shift of inferred k:
  air above (k_air = 0.026 W/(m K)): 1.85 %
  surface radiation (h = 6.1 W/(m^2 K)): 0.012 %
  finite heater length, read at mid-length: -0.0006 %
  wafer on isothermal sink: -0.0048 %
  isothermal metal strips, one sensor at a time: -0.35 %
  k rising by 0.1 % per K: 0.082 %
  r1 smaller by 0.1 um than assumed, size: 0.91 %
heater film thickness = 0.2 um
heater film resistivity = 3.0 uOhm cm
heater resistance = 75.0 Ohm
heater current amplitude I0 = 5.16 mA
peak current density = 0.65 MA/cm^2
success
```
